# Thickness equations for a stationary quartz–magnesium fluoride quarter-wave retarder

## A small difference of two large retardances

In the rough dispersion model used below, a quartz plate 287.69 µm thick has a retardance of 1725° at 550 nm, and a magnesium fluoride plate 234.15 µm thick has one of 1815°. With their optic axes crossed, the two plates together give 90°. The difference stays within 1° of 90° from about 506 to about 604 nm. A single quartz plate 15.0 µm thick also gives 90° at 550 nm, but its retardance falls from 100° at 500 nm to 82° at 600 nm.

The two thick plates therefore give a steadier quarter-wave than the thin one, although each thick plate alone varies far more with wavelength. Two conditions, one on the retardance and one on its slope, fix the two thicknesses.

## Geometry and sign convention

Both plates are plane-parallel and cut with the optic axis in the face. Light enters at normal incidence. The quartz axis lies along $x$ and the MgF$_2$ axis along $y$. For now, reflections, absorption and the optical activity of quartz are left out.

Let $j=q$ stand for quartz and $j=m$ for MgF$_2$. Plate $j$ has thickness $d_j$, ordinary index $n_{o,j}$ and extraordinary index $n_{e,j}$. Its birefringence is

$$b_j(\lambda)=n_{e,j}(\lambda)-n_{o,j}(\lambda).$$

Both crystals are positive, $b_j>0$, so in each plate the wave polarized along the optic axis is the slow one. Here $\lambda$ is the vacuum wavelength, and a wave crossing a thickness $d$ of index $n$ gains the phase $2\pi nd/\lambda$.

The $x$ wave is extraordinary in quartz and ordinary in MgF$_2$; for the $y$ wave the roles are exchanged:

$$\phi_x=\frac{2\pi}{\lambda}(n_{e,q}d_q+n_{o,m}d_m),\qquad
\phi_y=\frac{2\pi}{\lambda}(n_{o,q}d_q+n_{e,m}d_m).$$

Define the retardance as $\Gamma=\phi_y-\phi_x$, which is positive when the MgF$_2$ axis is the slow axis of the pair. Collecting the terms of each plate gives

$$\Gamma=\frac{2\pi}{\lambda}\left[(n_{o,q}-n_{e,q})d_q+(n_{e,m}-n_{o,m})d_m\right]
=\frac{2\pi}{\lambda}(b_md_m-b_qd_q).$$

The minus sign comes from the crossed axes. Only birefringences remain.

## First equation: the quarter-wave

At the design wavelength $\lambda_0$ we require $\Gamma=\pi/2$. Multiplying by $\lambda_0/2\pi$ gives

$$\boxed{b_md_m-b_qd_q=\frac{\lambda_0}{4}}\qquad(\lambda=\lambda_0).$$

This equation alone leaves one thickness free: any extra quartz can be compensated by extra MgF$_2$. That freedom is used to remove the slope.

## Second equation: the stationary point

Write $b'=db/d\lambda$. For one plate, the quotient rule gives

$$\frac{d}{d\lambda}\left(\frac{2\pi b\,d}{\lambda}\right)
=2\pi d\,\frac{\lambda b'-b}{\lambda^2}
=-\frac{2\pi d}{\lambda^2}\,g,\qquad g=b-\lambda b'.$$

The quantity $g$ is the group birefringence. It equals the difference of the two group indices, because a group index is $n-\lambda\,dn/d\lambda$. It contains two causes of wavelength dependence: the factor $1/\lambda$ in the phase, which would act even if $b$ were constant, and the dispersion of $b$ itself.

Applying this to both plates with their signs,

$$\Gamma'=-\frac{2\pi}{\lambda^2}(g_md_m-g_qd_q).$$

The prefactor is not zero, so $\Gamma'(\lambda_0)=0$ requires

$$\boxed{g_md_m=g_qd_q}\qquad(\lambda=\lambda_0).$$

The plates must balance in group birefringence while their phase path differences $b_jd_j$ differ by a quarter wavelength. Both can hold because $g$ and $b$ are not in the same ratio for the two crystals.

With parallel axes, the contributions would add and the condition would be $g_md_m+g_qd_q=0$. For positive $g_q$ and $g_m$, no pair of positive thicknesses satisfies it. This is why the axes are crossed.

## Solving for the thicknesses

From the second equation, $d_m=d_qg_q/g_m$. Insert this in the first:

$$d_q\left(\frac{b_mg_q}{g_m}-b_q\right)=\frac{\lambda_0}{4}.$$

Multiply by $g_m$ and define

$$L=b_mg_q-b_qg_m.$$

Then $d_qL=\lambda_0g_m/4$. Dividing by $L$, and using $d_m=d_qg_q/g_m$ once more,

$$\boxed{d_q=\frac{\lambda_0\,g_m}{4L},\qquad d_m=\frac{\lambda_0\,g_q}{4L}}.$$

All functions are evaluated at $\lambda_0$. Substitution confirms the first condition:

$$b_md_m-b_qd_q=\frac{\lambda_0}{4L}(b_mg_q-b_qg_m)=\frac{\lambda_0}{4}.$$

The second holds because $g_md_m$ and $g_qd_q$ both equal $\lambda_0g_mg_q/4L$.

## When a solution exists

Write out the group birefringences in $L$:

$$L=b_m(b_q-\lambda_0b_q')-b_q(b_m-\lambda_0b_m')
=\lambda_0(b_qb_m'-b_mb_q').$$

The products $b_mb_q$ have cancelled. What remains is a difference of relative dispersions,

$$L=\lambda_0b_qb_m\left(\frac{b_m'}{b_m}-\frac{b_q'}{b_q}\right).$$

If the relative slopes are equal, $L=0$. The two birefringences then change in the same proportion near $\lambda_0$, and the combination acts to first order like a plate of one material. Unless both group birefringences vanish, no finite thicknesses satisfy both conditions.

The ratio $\rho_j=g_j/b_j$ shows how thick the plates must be. Since $L=b_qb_m(\rho_q-\rho_m)$, the path differences of the separate plates are

$$b_qd_q=\frac{\lambda_0}{4}\,\frac{\rho_m}{\rho_q-\rho_m},\qquad
b_md_m=\frac{\lambda_0}{4}\,\frac{\rho_q}{\rho_q-\rho_m}.$$

The fractions count quarter-waves, and they differ by one. Similar crystals give a small denominator and hence thick plates.

With positive $b_j$ and $g_j$, both thicknesses are positive if $\rho_q>\rho_m$, which means that quartz has the stronger relative dispersion. If the order were reversed, $L$ and both formal thicknesses would be negative. Their absolute values would still satisfy $g_md_m=g_qd_q$, but would give $b_md_m-b_qd_q=-\lambda_0/4$. The pair would again be a stationary quarter-wave plate, with the quartz axis as its slow axis.

## Other target retardances

For a target $\Gamma_0$, the right side of the first equation becomes $\lambda_0\Gamma_0/2\pi$, while the second is unchanged. Both thicknesses are therefore multiplied by $\Gamma_0/(\pi/2)$.

A half-wave retarder needs plates twice as thick. The target $\pi/2+2\pi N$, with $N$ a positive integer, needs plates $4N+1$ times as thick. It acts as a quarter-wave plate at $\lambda_0$, but its departure from the target at any other wavelength is also $4N+1$ times larger. The lowest order, $N=0$, is used here for that reason.

## Numbers for a visible-light design

Take $\lambda_0=0.55$ µm and the three-term form

$$b=A+\frac{B}{\lambda^2}-C\lambda^2,\qquad
b'=-\frac{2B}{\lambda^3}-2C\lambda.$$

The rounded coefficients are rough values meant to represent the two crystals in the visible:

| | $A$ | $B$ (µm²) | $C$ (µm⁻²) |
|---|---:|---:|---:|
| quartz | 0.00876 | $1.30\times10^{-4}$ | $1.00\times10^{-4}$ |
| MgF$_2$ | 0.01163 | $7.30\times10^{-5}$ | $1.00\times10^{-4}$ |

At the design wavelength they give

$$b_q=0.0091595,\qquad b_m=0.0118411,$$

$$g_q=0.0091595+0.55(0.001672735)=0.0100795,$$

$$g_m=0.0118411+0.55(0.0009875357)=0.0123842.$$

The extra digits are kept because $L$ is a small difference:

$$L=(0.0118411)(0.0100795)-(0.0091595)(0.0123842)=5.919\times10^{-6}.$$

The thicknesses follow:

$$d_q=\frac{0.55(0.0123842)}{4(5.919\times10^{-6})}\ \text{µm}=287.7\ \text{µm}=0.2877\ \text{mm},$$

$$d_m=\frac{0.55(0.0100795)}{4(5.919\times10^{-6})}\ \text{µm}=234.2\ \text{µm}=0.2342\ \text{mm}.$$

With the unrounded thicknesses, 287.694 and 234.154 µm, which are used for all numbers below, the path differences are 2.6351 µm in quartz and 2.7726 µm in MgF$_2$. They differ by 0.1375 µm, a quarter of 0.55 µm. A numerical search for the maximum of $\Gamma$, computed from the phases $\phi_x$ and $\phi_y$, places it at 550.00 nm.

The dispersion ratios are $\rho_q=1.10044$ and $\rho_m=1.04587$. Their difference is only 0.0546, so the quartz plate holds about $1.046/0.0546\approx19$ quarter-waves and the MgF$_2$ plate about 20. This accounts for the large separate retardances.

## How flat the retardance is

A zero slope does not make the retardance constant. To find the curvature, start from

$$\lambda\Gamma=2\pi P,\qquad P=b_md_m-b_qd_q,$$

with the thicknesses fixed. Two differentiations give

$$\Gamma+\lambda\Gamma'=2\pi P',\qquad 2\Gamma'+\lambda\Gamma''=2\pi P''.$$

At $\lambda_0$ the slope vanishes, so

$$\Gamma''(\lambda_0)=\frac{2\pi}{\lambda_0}(b_m''d_m-b_q''d_q).$$

In the present model $b''=6B/\lambda^4-2C$. The quartz term is the larger, and $\Gamma''=-15.09$ rad/µm². The stationary point is a maximum.

Near it, $\Gamma\approx\pi/2-|\Gamma''|(\lambda-\lambda_0)^2/2$. A loss of $t$ radians is reached at the distance

$$w=\sqrt{\frac{2t}{|\Gamma''|}}.$$

For $t=1^\circ=0.01745$ rad this gives $w=48$ nm. The actual edges, 506.4 and 603.6 nm, lie 43.6 nm below and 53.6 nm above the design wavelength. The asymmetry comes from the third derivative. One more differentiation gives

$$3\Gamma''+\lambda\Gamma'''=2\pi P''',\qquad
\Gamma'''=\frac{2\pi P'''-3\Gamma''}{\lambda_0}.$$

Since $b'''=-24B/\lambda^5$,

$$P'''=\frac{24(B_qd_q-B_md_m)}{\lambda_0^5}>0,$$

because $B_qd_q=0.0374$ µm³ exceeds $B_md_m=0.0171$ µm³. The term $-3\Gamma''$ is positive as well. Hence $\Gamma'''>0$, and the retardance falls more slowly on the long-wavelength side.

Over a wider range, with the thicknesses fixed:

| $\lambda$ (nm) | pair | single quartz plate |
|---:|---:|---:|
| 450 | 83.1° | 112.7° |
| 500 | 88.6° | 100.0° |
| 550 | 90.0° | 90.0° |
| 600 | 89.1° | 81.8° |
| 650 | 87.1° | 75.0° |
| 700 | 84.4° | 69.3° |

An ellipsometer covering this whole range still needs the measured $\Gamma(\lambda)$ in its calibration. What the stationary point removes is the first-order effect of a wavelength error near 550 nm. For the single plate the slope there is $-90^\circ(1.10044)/550\ \text{nm}=-0.18^\circ$ per nm.

## Thickness errors and dispersion data

If the quartz is too thick by $\delta d_q$, the retardance and its slope at $\lambda_0$ change by

$$\delta\Gamma=-\frac{2\pi b_q}{\lambda_0}\delta d_q,\qquad
\delta\Gamma'=+\frac{2\pi g_q}{\lambda_0^2}\delta d_q.$$

The new maximum lies where $\delta\Gamma'+\Gamma''\delta\lambda=0$ to first order, so $\delta\lambda=-\delta\Gamma'/\Gamma''$. An error of $+0.1$ µm lowers the retardance by 0.60° and moves the maximum by $+1.4$ nm. For MgF$_2$ both signs are reversed and $b_q,g_q$ are replaced by $b_m,g_m$: the same thickness error raises the retardance by 0.78° and moves the maximum by $-1.7$ nm.

If both plates are too thick by the same fraction, $g_md_m=g_qd_q$ still holds and the maximum stays in place. Only the retardance is scaled: a common error of 1% makes it 90.9°.

The design is also sensitive to the dispersion data, because $L$ is only about 5% of either product from which it is formed. Raising the quartz coefficient $B$ by 1%, with all other coefficients fixed, changes the required thicknesses by $-4.8$ µm for quartz and $-3.6$ µm for MgF$_2$. The thicknesses quoted above are therefore not reliable dimensions for real crystals. Reproducing the model itself needs them to hundredths of a micrometre: rounded to 287.7 and 234.2 µm, they give 90.3° at 550 nm, and the 89° edges move to 500 and 612 nm.

## Tilted light

Let the beam arrive at angle $\theta$ to the plate normal, in air, and put $s=\sin\theta$. In units of $2\pi/\lambda$, the wavevector component along the face is $s$ in every layer; the component $\kappa$ along the normal determines the phase difference.

If the plane of incidence contains the optic axis, the two waves obey

$$\kappa_o^2+s^2=n_o^2,\qquad \frac{s^2}{n_o^2}+\frac{\kappa_e^2}{n_e^2}=1.$$

Therefore

$$\kappa_e-\kappa_o=(n_e-n_o)\sqrt{1-\frac{s^2}{n_o^2}}
\approx b\left(1-\frac{s^2}{2n_o^2}\right).$$

If that plane is perpendicular to the axis, the extraordinary wave sees the index $n_e$ in every direction, and

$$\kappa_e-\kappa_o=\sqrt{n_e^2-s^2}-\sqrt{n_o^2-s^2}
\approx b\left(1+\frac{s^2}{2n_en_o}\right).$$

A tilt in the plane of the quartz axis thus weakens the quartz plate and strengthens the MgF$_2$ plate. Because the plates are subtracted, the two changes add:

$$\Delta\Gamma\approx\frac{s^2}{2}\left(\frac{\Gamma_m}{n_{e,m}n_{o,m}}+\frac{\Gamma_q}{n_{o,q}^2}\right),$$

where $\Gamma_j=2\pi b_jd_j/\lambda_0$. With the rough ordinary indices 1.546 for quartz and 1.379 for MgF$_2$, a tilt of 1° gives $+0.25^\circ$, and a tilt of 5° gives $+6.35^\circ$. A 1° tilt in the plane of the MgF$_2$ axis gives $-0.25^\circ$. In these two planes, the cancellation that flattens the spectrum does not cancel the effect of tilt. In a plane of incidence at 45° to both axes, by contrast, the change of each plate's retardance nearly vanishes at order $s^2$.

## An error in the crossing angle

Suppose the MgF$_2$ axis is at $90^\circ+\varepsilon$ to the quartz axis. Write $c_j=\cos(\Gamma_j/2)$ and $s_j=\sin(\Gamma_j/2)$. Apart from a common phase, the Jones matrices are

$$J_q=c_q+is_q\sigma_z,\qquad
J_m=c_m-is_m(\sigma_z\cos2\varepsilon+\sigma_x\sin2\varepsilon),$$

where the $\sigma$ are Pauli matrices. Using $\sigma_z^2=1$ and $\sigma_x\sigma_z=-i\sigma_y$, the product $J_mJ_q$ has the unit-matrix part $c_mc_q+s_ms_q\cos2\varepsilon$ and the $\sigma_y$ part $-is_ms_q\sin2\varepsilon$. The first fixes the retardance and changes only at order $\varepsilon^2$. The second makes the eigenmodes elliptical at order $\varepsilon$, with ellipticity angle $\chi$ given by

$$|\sin2\chi|=\frac{|s_ms_q\sin2\varepsilon|}{\sin(\Gamma/2)}.$$

For $\varepsilon=1^\circ$ at 550 nm, the retardance changes by $-0.008^\circ$ and $\chi=0.11^\circ$. The product also has a $\sigma_x$ part, $-is_mc_q\sin2\varepsilon$, which turns the slow axis at order $\varepsilon$, here by $0.14^\circ$. Between 500 and 600 nm, however, $\chi$ reaches 1.2°. The reason is that

$$s_ms_q=\frac12\left[\cos\frac{\Gamma_m-\Gamma_q}{2}-\cos\frac{\Gamma_m+\Gamma_q}{2}\right].$$

The first cosine stays near $\cos45^\circ$, while the second varies quickly because the separate retardances are large. The product can approach $(1+0.707)/2=0.85$, compared with 0.08 in magnitude at 550 nm. The product $s_mc_q$ varies in the same way, so the turn of the slow axis also reaches 1.2° in this range. A nearly constant retardance therefore does not guarantee nearly linear eigenmodes.

## The model beside a real retarder

The birefringences and indices have the size found in quartz and MgF$_2$ in visible light, but a real design needs the measured dispersion of the crystals at the temperature of use. Real plates also reflect. For an uncoated pair in optical contact, a coherent calculation from 548 to 552 nm gives retardance errors up to 5.5°, with fringes about 0.20 nm apart. Averaging the transmitted field product $t_yt_x^*$ over this 4 nm window, with a weight falling smoothly to zero at its ends, leaves an error of 0.006°. An instrument that resolves the fringes does not have this protection.

Temperature acts through the difference of two large retardances. With illustrative fractional changes of $-1.0\times10^{-4}$ per kelvin for quartz and $-5\times10^{-5}$ for MgF$_2$, expansion included, heating by 10 K gives

$$\Delta\Gamma=10\left[-5\times10^{-5}(1815^\circ)+10^{-4}(1725^\circ)\right]=+0.8^\circ.$$

Quartz is also optically active. A rough rotatory power of 12° per mm across the axis changes the retardance by $-0.014^\circ$ and gives the eigenmodes an ellipticity angle of 0.10° at 550 nm. For these numbers, resolved fringes and a 5° tilt in a plane containing an optic axis are the largest of the neglected effects; each exceeds the 1° tolerance used to define the flat band. The numerical output lists the values in full.

## Values computed for the example and the checks

```
design wavelength: 550 nm
quartz A: 0.00876; B: 1.30e-04 um^2; C: 1.00e-04 um^-2
MgF2 A: 0.01163; B: 7.30e-05 um^2; C: 1.00e-04 um^-2
ordinary indices quartz, MgF2 (rough): 1.546, 1.379
birefringence quartz, MgF2: 0.0091595, 0.0118411
birefringence slope quartz: -1.672735e-03 per um
birefringence slope MgF2: -9.875357e-04 per um
group birefringence quartz, MgF2: 0.0100795, 0.0123842
relative dispersion g/b quartz, MgF2: 1.10044, 1.04587
determinant L: 5.91890e-06
quartz thickness: 287.694 um = 0.2877 mm
MgF2 thickness: 234.154 um = 0.2342 mm
path difference of quartz plate: 2.63513 um
path difference of MgF2 plate: 2.77263 um
net path difference: 0.13750 um
retardance of quartz plate alone: 1724.81 deg
retardance of MgF2 plate alone: 1814.81 deg
numerically found stationary wavelength: 550.00 nm
single quartz quarter-wave thickness: 15.012 um
450 nm: pair 83.05 deg, single quartz 112.67 deg
500 nm: pair 88.65 deg, single quartz 100.03 deg
550 nm: pair 90.00 deg, single quartz 90.00 deg
600 nm: pair 89.12 deg, single quartz 81.83 deg
650 nm: pair 87.07 deg, single quartz 75.04 deg
700 nm: pair 84.44 deg, single quartz 69.30 deg
second derivative of retardance: -15.089 rad/um^2
estimated half-width for 1 deg loss: 48.1 nm
actual band within 1 deg: 506.4 to 603.6 nm
thickness error tried: 0.1 um
quartz error: -0.600 deg, peak shift 1.39 nm
MgF2 error: 0.775 deg, peak shift -1.70 nm
quartz B up 1 percent: quartz thickness change -4.75 um
quartz B up 1 percent: MgF2 thickness change -3.57 um
tilt 1 deg, plane with quartz axis: 0.254 deg change
tilt 1 deg, plane with MgF2 axis: -0.255 deg change
tilt 5 deg, plane with quartz axis: 6.35 deg change
crossing error 1 deg: retardance change -0.0078 deg
crossing error 1 deg: mode ellipticity angle 0.111 deg
same, largest from 500 to 600 nm: 1.218 deg
quartz rotatory power across axis (rough): 12 deg/mm
optical activity: retardance change -0.0139 deg
optical activity: mode ellipticity angle 0.098 deg
thermal coefficients quartz, MgF2 (rough): -1.0e-04, -5.0e-05 per K
heating by 10 K: retardance change 0.82 deg
uncoated contacted pair: largest fringe error 5.51 deg
fringe spacing of whole pair, constant indices: 0.197 nm
averaging window, full base width: 4.0 nm
error after averaging over window: 0.0063 deg
```
